\section*{Counting the Domain States of Polar Hafnia in a Fluorite Parent}

\section*{Problem}

Cubic hafnia has the fluorite structure, space group $Fm\bar3m$, with one formula unit HfO$_2$ in the primitive cell. The ferroelectric form has space group $Pca2_1$ and four formula units in its primitive cell, which is a slightly distorted copy of the cubic cell. Its axes $a,b,c$ lie along the cubic axes, and its edges are unequal. In the standard origin its operations are, up to whole cell translations,
\begin{equation}
(x,y,z),\quad (-x,-y,z+\tfrac12),\quad (x+\tfrac12,-y,z),\quad (-x+\tfrac12,y,z+\tfrac12),
\label{eq:std}
\end{equation}
with coordinates in units of the cell edges.

A \emph{domain state} is a pattern of displacements from the fluorite sites, described in one fixed cubic frame. A uniform displacement of all atoms is removed, because it moves the crystal without changing it. Two states that differ by a shift through a fluorite lattice vector count as different if their patterns differ. As isolated crystals they are identical, but where they meet the pattern is interrupted.

\begin{enumerate}
\item Express the number $N$ of domain states through point-group orders and primitive-cell volumes.
\item Show that the operations (\ref{eq:std}) belong to the fluorite group for a suitable origin, and find that origin.
\item Evaluate $N$. How are the states shared among the directions of polarization, and among the possible strains?
\item A film has rough cell edges $a,b,c=0.52,\,0.50,\,0.51$ nm. Three independent atoms have the model displacements along $a,b,c$, in pm: Hf $(15,10,0)$, O$_1$ $(30,-10,-50)$, O$_2$ $(-25,12,0)$. With formal charges $+4e$ and $-2e$, find the polarization and its energy per cell in a field of 2 MV/cm. How many states does the field favour in grains whose [001], [110] or [111] axis lies along it?
\end{enumerate}

\section*{Hints}

\textbf{Hint 1.} Apply every fluorite operation to one state. When do two operations produce the same result?

\textbf{Hint 2.} Both space groups are infinite, but both contain the translations by whole cubic edges. Count operations modulo these.

\textbf{Hint 3.} With the origin on a Hf site, every fluorite operation is a cubic rotation or reflection followed by a face-centring translation. Move the origin of (\ref{eq:std}) and demand this form.

\textbf{Hint 4.} Ask which cubic point operations leave a vector along $+z$ unchanged, and which of them also leave the structure unchanged up to a translation.

\section*{Solution}

\subsection*{1. From operations to states}

Let $G$ be the fluorite group, $S$ one domain state, and $H$ the set of operations in $G$ that leave $S$ unchanged. For $g_1,g_2$ in $G$,
\begin{equation}
g_1S=g_2S\iff g_2^{-1}g_1S=S\iff g_2^{-1}g_1\in H .
\end{equation}
The operations that produce a given state therefore form one coset $gH$, and the number of states is the number of cosets, the index $|G:H|$.

Let $T$ be the group of translations by whole cubic edges, with cell volume $V_T$. Cubic rotations map this lattice onto itself, and $T$ lies in both $G$ and $H$. Operations can thus be counted modulo $T$, which leaves finite numbers:
\begin{equation}
N=\frac{|G/T|}{|H/T|}.
\end{equation}
Let $P_G$ be the point group of $G$ and $V_G$ its primitive-cell volume. Each element of $P_G$ occurs in $G$ with a set of translation parts that differ by lattice vectors of $G$. Modulo $T$ there are $V_T/V_G$ of them, so $|G/T|=|P_G|V_T/V_G$. The same argument holds for $H$. Hence
\begin{equation}
N=\frac{|P_G|\,V_T/V_G}{|P_H|\,V_T/V_H}
 =\frac{|P_G|}{|P_H|}\,\frac{V_H}{V_G}.
\label{eq:index}
\end{equation}
The auxiliary volume $V_T$ has cancelled. The first factor counts lost point operations, the second lost translations. Volumes are compared before the spontaneous strain, so $V_H/V_G$ is a whole number, the ratio of atoms per primitive cell.

\subsection*{2. Placing the polar group inside the cubic group}

Let $\mathbf s=(s_x,s_y,s_z)$ be the position of a Hf site of the undistorted crystal in the coordinates of (\ref{eq:std}). In coordinates measured from it, $\mathbf r'=\mathbf r-\mathbf s$, an operation $\mathbf r\to R\mathbf r+\mathbf t$ becomes
\begin{equation}
\mathbf r'\to R(\mathbf r'+\mathbf s)+\mathbf t-\mathbf s
 =R\mathbf r'+\mathbf t+(R-1)\mathbf s .
\end{equation}
The new translation parts of the last three operations are
\begin{align}
2_1:&\quad(-2s_x,\,-2s_y,\,\tfrac12),\\
a\text{ glide}:&\quad(\tfrac12,\,-2s_y,\,0),\\
c\text{ glide}:&\quad(\tfrac12-2s_x,\,0,\,\tfrac12).
\end{align}
Up to integers, each must be one of the face-centring vectors $(0,0,0)$, $(0,\frac12,\frac12)$, $(\frac12,0,\frac12)$, $(\frac12,\frac12,0)$. The $a$ glide requires $2s_y=\frac12$ up to an integer, so $s_y=\frac14$ or $\frac34$. The $c$ glide requires $2s_x$ to be an integer, so $s_x=0$ or $\frac12$. The screw translation is then $(0,\frac12,\frac12)$, which is allowed. The coordinate $s_z$ is free, since no operation reverses $z$.

All these choices give the same set of operations. Dropping the primes, it is
\begin{equation}
(x,y,z),\quad(-x,\tfrac12-y,\tfrac12+z),\quad
(\tfrac12+x,\tfrac12-y,z),\quad(\tfrac12-x,y,\tfrac12+z).
\label{eq:child}
\end{equation}
The polar group is therefore a subgroup of the fluorite group. Since the structure has no symmetry beyond $Pca2_1$, the group $H$ of part 1 is this subgroup. Removing the uniform displacement does not enlarge it. Suppose a fluorite operation restored the pattern up to a small uniform displacement $\mathbf d$. Followed by $-\mathbf d$, it would be a symmetry of the crystal and so a member of (\ref{eq:child}), up to cell translations. Both operations would then be fluorite operations with the same rotation, and $\mathbf d$ would be a fluorite lattice vector. A small $\mathbf d$ must then vanish.

The operations (\ref{eq:child}) also show how the oxygen atoms divide. Starting from $(\frac14,\frac14,\frac14)$ they generate the four sites with $y=\frac14$. Starting from $(\frac14,\frac34,\frac14)$ they generate the four with $y=\frac34$. The two kinds of oxygen, O$_1$ and O$_2$, form layers that alternate along $b$.

\subsection*{3. The count and its division}

The cubic point group $m\bar3m$ consists of the signed permutations of three axes, so its order is $3!\cdot2^3=48$. The polar point group $mm2$ has order 4. The primitive cell grows from one formula unit to four. Equation (\ref{eq:index}) gives
\begin{equation}
N=\frac{48}{4}\cdot4=48 .
\end{equation}
Modulo whole cubic edges this is $192/4$, since $G$ has $48\cdot4=192$ operations and $H$ has 4. The volume ratio must be that of primitive cells. The conventional cells both hold four formula units; their ratio of 1 would give 12, which is the number of orientations alone.

\emph{By polarization.} The polarization lies along $c$, as part 4 shows. A point operation that keeps a vector along $+z$ leaves $z$ in place with its sign and acts on $x,y$ as a signed permutation. There are $2!\cdot2^2=8$ of these, forming $4mm$, so the polarization has $48/8=6$ directions: $\pm x,\pm y,\pm z$. Cubic operations carry any direction into any other, and so each direction has the same number of states,
\begin{equation}
\frac{48}{6}=8=\frac{8}{4}\cdot4 .
\end{equation}
The factor $8/4=2$ compares $4mm$ with $mm2$: for polarization along $+z$, the oxygen layers can alternate along $y$ or along $x$. The factor 4 comes from the face-centring translations. None of them except zero is in $H$, so they carry a state into four different ones with equal polarization and strain.

\emph{By strain.} Three unequal edges can be assigned to the three cubic axes in $3!=6$ ways. Each strain holds $48/6=8$ states: two signs of polarization times four translations. A reversal of polarization can thus leave the strain unchanged, while a turn by $90^\circ$ must change it, because $c$ then lies along another axis.

The count can be tested by listing. The three displacements of part 4 were extended to all 12 atoms of the cubic cell by (\ref{eq:child}), and the 192 operations were applied to the pattern. They gave 48 distinct patterns, eight for each polarization direction and eight for each strain.

\emph{What the fixed frame leaves out.} Domains whose strains differ by the exchange of two edges must turn slightly to fit together along a flat wall. If all three edges change places, no turn gives an exact fit, and a flat wall between the domains remains strained. Take two domains with $a$ and $b$ exchanged, joined along a face diagonal of the cubic cell. The diagonal makes the angle $\arctan(b/a)$ with the $x$ axis in one domain and $\arctan(a/b)$ in the other. Since these angles add up to $90^\circ$, the relative rotation is
\begin{equation}
\arctan\frac ab-\arctan\frac ba=2\arctan\frac ab-90^\circ=2.25^\circ .
\end{equation}
Such rotations depend on which domains are neighbours. Counting each rotated copy separately would give more orientations, but no new displacement pattern in the cubic frame.

\subsection*{4. Polarization and field}

An operation that moves an atom by $\mathbf r\to R\mathbf r+\mathbf t$ turns its displacement into $R\mathbf u$. For the four operations (\ref{eq:child}) the signs of $(u_x,u_y,u_z)$ are $(+,+,+)$, $(-,-,+)$, $(+,-,+)$ and $(-,+,+)$. Summed over four equivalent atoms, the $x$ and $y$ components cancel and the $z$ component is $4u_z$. With $V$ the volume of the four-formula cell,
\begin{equation}
P=\frac{4e}{V}\left(4u_{\mathrm{Hf}}-2u_{\mathrm{O}_1}-2u_{\mathrm{O}_2}\right),
\end{equation}
where each $u$ is the component along $c$. The charges of a formula unit add to zero, so a uniform displacement does not contribute. With $V=0.1326$ nm$^3$,
\begin{equation}
P=\frac{4\,(1.602\times10^{-19}\,\mathrm C)(100\times10^{-12}\,\mathrm m)}{1.326\times10^{-28}\,\mathrm m^3}
=0.483\ \mathrm{C/m^2}=48.3\ \mu\mathrm{C/cm^2}.
\end{equation}
To leading order in the field, the energy of a cell is $-V\mathbf P\cdot\mathbf E$. The dipole $PV$ is $400\,e\,$pm and the field is $2\times10^8$ V/m, so
\begin{equation}
PEV=(400\times10^{-12}\,\mathrm m)(2\times10^{8}\,\mathrm{V/m})\,e=80\ \mathrm{meV}.
\end{equation}
This is the gap in field energy between a state along the field and one across it; full reversal changes the field energy by twice as much. Both statements assume that every oxygen atom stays between the same two Hf planes. The reversed pattern can also be reached if the four O$_1$ atoms, each $127.5-50=77.5$ pm from a Hf plane, cross that plane and move 155 pm along $-z$. The dipole then changes by $4(-2e)(-155\ \mathrm{pm})=+1240\,e\,$pm instead of $-800\,e\,$pm, and the field energy by $-248$ meV instead of $+160$ meV. The two changes differ by $4ec$, four polarization quanta. The labels favoured and opposed below refer to paths without such crossing.

For a field along a unit vector $\mathbf n$, the sign of $\mathbf P\cdot\mathbf n$ sorts the states, eight for each direction:
\begin{center}
\begin{tabular}{lcccc}
field along & favoured & neutral & opposed & largest $\mathbf P\cdot\mathbf n$ ($\mu$C/cm$^2$)\\
{[001]} & 8 & 32 & 8 & 48.3\\
{[110]} & 16 & 16 & 16 & 34.2\\
{[111]} & 24 & 0 & 24 & 27.9
\end{tabular}
\end{center}
The last column is $P$, $P/\sqrt2$ and $P/\sqrt3$. The [111] grain has the most favoured states, but each has the smallest polarization along the field. The table orders field energies only; it does not say which states are reached, since that depends on barriers and on the motion of walls. It also leaves out elastic energy. In a grain clamped to a substrate, a turn by $90^\circ$ changes an in-plane edge by about 2\%; with an assumed Young's modulus $Y=200$ GPa and Poisson ratio $\nu=0.28$, this costs $\frac12Y\epsilon^2V/(1-\nu^2)\approx35$ meV per cell, comparable with $PEV$.

\emph{What the field cannot separate.} A uniform field along $+z$ is unchanged by $4mm$ and by all fluorite translations. These operations connect the eight states with polarization along $+z$, so the eight have equal energy at any field strength at which they survive, provided the mechanical conditions have the same symmetry. The 32 neutral states are not all equivalent: either $a$ or $b$ lies along the field. If the relative permittivities along these axes differ by an assumed $\Delta\varepsilon=5$, the energies differ by
\begin{equation}
\tfrac12\varepsilon_0\,\Delta\varepsilon\,E^2V=0.73\ \mathrm{meV}
\end{equation}
per cell, about 1\% of $PEV$.

\emph{Comparison with real films.} The edges, the polar shift of 50 pm and the field are rough values typical of hafnia capacitors. The transverse displacements are model values. They do not enter $P$ while the charges are fixed scalars; with polarizable ions or tensor Born charges, which the low site symmetry allows, they do contribute along $c$. Rough Born charges of $+5e$ and $-2.5e$ in place of the formal charges raise $P$ to 60.4 $\mu$C/cm$^2$, a change of 25\%. Films often show a remanent polarization of very roughly 20 $\mu$C/cm$^2$. They break the assumption of one polar phase with $c$ along the field: they contain many grain orientations and often non-polar phases. Orientation alone lowers 48.3 to 27.9 $\mu$C/cm$^2$ in a [111] grain, and non-polar grains that reach from one electrode to the other and fill a fraction $f$ of the area multiply the mean by $1-f$. Non-polar layers in series with the polar material also create a depolarizing field, and this simple factor then fails. The field is half of an assumed rough breakdown field of 4 MV/cm. At 300 K, $k_BT=25.9$ meV is not negligible beside 80 meV for one cell, but for a region of $n$ cells that switch together the field energy is $n$ times larger.

\section*{Variation 1: simpler displacement patterns}

\emph{How many states has each of the following patterns, and what do the transverse displacements add?}

\textbf{Uniform polar shift.} All oxygen atoms move along $z$ relative to Hf. The point operations that survive form $4mm$, and no translation is lost: $N=(48/8)\cdot1=6$.

\textbf{Tetragonal oxygen mode.} Oxygen columns along $z$ move up if $x=y$ (both $\frac14$ or both $\frac34$) and down otherwise. The translation $(\frac12,\frac12,0)$ changes both $x$ and $y$ and keeps the pattern. The other two non-zero face-centring translations change one of them and reverse it. Two of four translations survive, so the cell doubles. All 16 point operations that map the $z$ axis onto itself either keep or reverse the pattern, and a reversal is undone by adding $(\frac12,0,\frac12)$. Hence $N=(48/16)\cdot2=6$.

\textbf{Polar shift in alternate layers.} Oxygen atoms at $y=\frac14$ move along $-z$; those at $y=\frac34$ stay. The translation $\boldsymbol\tau=(\frac12,0,\frac12)$ keeps the layers in place, while the other two exchange them, so the cell doubles. The point operations must keep the direction of $z$ and the axis $y$, which leaves $mm2$. The reflection $y\to-y$ exchanges the layers and is repaired by $(\frac12,\frac12,0)$. Hence $N=(48/4)\cdot2=24$.

The last pattern has the point group of $Pca2_1$ but half its primitive cell. What remains to be broken is $\boldsymbol\tau$. By (\ref{eq:child}), the oxygen atom at $(\frac14,\frac14,\frac14)$ with displacement $(u_x,u_y,u_z)$ has a partner at $(\frac34,\frac14,\frac34)$ with $(-u_x,-u_y,u_z)$. The sites differ by $\boldsymbol\tau$, so any transverse displacement of this atom breaks the translation. The number of states doubles to 48.

This also restricts the coupling of the modes. Let $q$ be the amplitude of the oxygen displacements along $x$ and $y$. The translation $\boldsymbol\tau$ leaves the layered polar pattern unchanged and turns $q$ into $-q$. With the layered pattern held fixed and no Hf displacement along $x$, the energy obeys $E(q)=E(-q)$ and has no term linear in $q$. The Hf displacement along $x$ is also reversed by $\boldsymbol\tau$; once it is present, it couples linearly to $q$, and the two change sign together. The polar layers therefore do not force the oxygen atoms to move along $x$ or $y$; if such a displacement appears, both signs are equally good, and they are the two states gained. A displacement of Hf along $y$ is different: by (\ref{eq:child}) the Hf atoms at $(0,0,0)$ and $(\frac12,0,\frac12)$ have the same $u_y$, so it keeps $\boldsymbol\tau$, and the polar layers can induce it. The counts of separate modes cannot simply be multiplied: what matters is the set of operations that all the modes share.

\section*{Variation 2: unequal stress in the film plane}

\emph{A film with polarization along $+z$, its normal, carries a uniaxial tensile stress of 1 GPa along $x$. What happens to its eight states?}

The stress removes the operations that exchange $x$ and $y$. In four states $a$ lies along $x$, in the other four $b$ does; within each group the states differ by translations, which the stress respects. To first order in the stress $\sigma$, a cell gains the energy $-\sigma\epsilon_{xx}V$. With strains measured from the mean edge $(abc)^{1/3}$, the two groups differ by
\begin{equation}
\Delta\epsilon=\frac{a-b}{(abc)^{1/3}}=0.0392,
\end{equation}
and their energies by
\begin{equation}
\sigma\,\Delta\epsilon\,V=(10^9\,\mathrm{Pa})(0.0392)(1.326\times10^{-28}\,\mathrm{m^3})
=5.20\times10^{-21}\,\mathrm J=32.5\ \mathrm{meV}.
\end{equation}
Tension favours the four states with the longer edge $a$ along $x$; compression favours the other four. The splitting is about 40\% of $PEV$ at 2 MV/cm, so stress can select among states that a field along $z$ leaves equal, provided the stress stays fixed while the cell changes shape. A region clamped to a substrate cannot exchange $a$ and $b$ freely: with the assumed $Y=200$ GPa and $\nu=0.28$ the exchange costs $Y\Delta\epsilon^2V/(1+\nu)\approx0.2$ eV per cell, well above the splitting. Equal stress along $x$ and $y$ keeps $4mm$ and does not split them. In neither case does the number of possible patterns change: the stress changes their energies, and the count of 48 remains a property of the two space groups.

The numerical output below lists the counts and the values used here.

\section*{Computed results}
\begin{verbatim}
Parent point-group order: 48
Child point-group order: 4
Primitive-cell multiplication: 4
Parent operations modulo cubic translations: 192
Distinct states found by enumeration: 48
States predicted by the index formula: 48
Origin shift along b (cubic edges): 0.25
Parent point operations keeping +z: 8
Polarization directions: 6
States per direction: [8, 8, 8, 8, 8, 8]
Strain states: 6  states in each: [8, 8, 8, 8, 8, 8]
Orientation states: 12  translation states in each: 4
uniform polar shift: states 6, point order 8, multiplication 1
tetragonal oxygen mode: states 6, point order 16, multiplication 2
polar shift in alternate layers: states 24, point order 4, multiplication 2
Cell edges a, b, c (nm): 0.52 0.5 0.51
Displacement of Hf along a, b, c (pm): 15 10 0
Displacement of O polar layer along a, b, c (pm): 30 -10 -50
Displacement of O other layer along a, b, c (pm): -25 12 0
Cell volume (nm^3): 0.1326
Polarization, formal charges (uC/cm2): 48.3
Field (MV/cm): 2.0
Energy P E V per cell (meV): 80.0
Field along (0, 0, 1): favoured, neutral, opposed = (np.int64(8), np.int64(32), np.int64(8)); largest projection 48.3 uC/cm2
Field along (1, 1, 0): favoured, neutral, opposed = (np.int64(16), np.int64(16), np.int64(16)); largest projection 34.2 uC/cm2
Field along (1, 1, 1): favoured, neutral, opposed = (np.int64(24), np.int64(0), np.int64(24)); largest projection 27.9 uC/cm2
Twin rotation, a and b exchanged (degrees): 2.25
In-plane strain difference (percent): 3.92
Sizes of the two groups split by in-plane stress: [4, 4]
Splitting at 1 GPa per cell (meV): 32.5
Assumed permittivity difference: 5
Dielectric anisotropy energy per cell (meV): 0.73
Rough Born charges Hf, O (e): 5.0, -2.5
Polarization, rough Born charges (uC/cm2): 60.4
Thermal energy kT at 300 K (meV): 25.9
Assumed rough breakdown field (MV/cm): 4.0
Field / breakdown field: 0.50
\end{verbatim}
